**Hydrogen count of silicon clusters from rings, multiple bonds and unused valences**

The program tests $h=2n+2-2(r+p)-u$ for a connected cluster of $n$ silicon and $h$ hydrogen atoms, where $r$ is the number of independent rings, $p$ the number of additional bonds and $u$ the number of unused valences. For $u=0$ it lists all labelled bond patterns with up to five silicon atoms, finds their rings by path search, and asserts the count for connected and separate pieces. It also asserts that Hartree–Fock bond orders of four small molecules, rounded to whole numbers, give the expected $r$, $p$ and $u$. For the cage $\mathrm{Si_{10}H_{16}}$ it finds four six-membered rings, of which three are independent. In a closed vessel with 1 Torr of silane, of which 10 % becomes this cage, the output shows a pressure rise of 0.030 Torr, against none for saturated acyclic clusters. No cage energy is computed: the equilibrium constant of $\mathrm{SiH_4 \to SiH_2 + H_2}$ is assumed to hold for the cage as well. This gives a silylene-to-saturated cage ratio of about 0.008 at 900 K, which is asserted to be below 0.02. Loss of two hydrogens from neighbouring silicon atoms is not included. At 1100 K the printed ratio is about 2; within the accuracy of the estimate, the saturated count may no longer describe the typical cage there.

## Check in Python

```python
# Result under test: a connected cluster of n four-valent Si atoms carries
#     H = 2 n + 2 - 2 (r + p) - u   hydrogens,
# r = independent rings of the Si skeleton, p = additional bonds (1 per double,
# 2 per triple bond), u = unused valences (2 for a silylene lone pair).
# With c separate pieces the constant 2 becomes 2 c.
# Rings are found by path search and their independence by binary elimination.
# Bond orders from Hartree-Fock test the valence rule on model geometries.
import itertools
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, cc, hessian


def simple_rings(n, links):
    """All simple rings, each stored as a bit mask of its links."""
    neighbours = {a: [] for a in range(n)}
    for bit, (a, b) in enumerate(links):
        neighbours[a].append((b, 1 << bit))
        neighbours[b].append((a, 1 << bit))
    found = set()

    def walk(start, here, visited, mask):
        for nxt, bit in neighbours[here]:
            if nxt == start and len(visited) >= 3:
                found.add(mask | bit)
            elif nxt > start and nxt not in visited:
                walk(start, nxt, visited | {nxt}, mask | bit)

    for start in range(n):
        walk(start, start, frozenset([start]), 0)
    return found


def independent_count(masks):
    """Rank of the rings when links are added modulo two."""
    basis = []
    for mask in masks:
        for element in basis:
            mask = min(mask, mask ^ element)
        if mask:
            basis.append(mask)
    return len(basis)


def piece_count(n, links):
    label = list(range(n))
    for a, b in links:
        old, new = label[a], label[b]
        label = [new if x == old else x for x in label]
    return len(set(label))


def bond_patterns(n):
    """All labelled bond patterns with orders 0..3 and at most 4 bonds per Si."""
    pairs = list(itertools.combinations(range(n), 2))

    def extend(index, orders, free):
        if index == len(pairs):
            yield dict(zip(pairs, orders)), free
            return
        a, b = pairs[index]
        for order in range(min(3, free[a], free[b]) + 1):
            left = list(free)
            left[a] -= order
            left[b] -= order
            yield from extend(index + 1, orders + [order], left)

    yield from extend(0, [], [4] * n)


print("Exhaustive count of bond patterns (labelled Si atoms)")
for n in range(1, 6):
    cache, connected, hydrogen_values = {}, 0, set()
    for orders, free in bond_patterns(n):
        links = tuple(pair for pair, order in orders.items() if order)
        if links not in cache:
            cache[links] = (independent_count(simple_rings(n, links)),
                            piece_count(n, links))
        r, c = cache[links]
        p = sum(order - 1 for order in orders.values() if order)
        hydrogens = sum(free)              # one H on every valence left over
        assert hydrogens == 2 * n + 2 * c - 2 * (r + p)
        if c == 1:
            connected += 1
            hydrogen_values.add(hydrogens)
            assert (hydrogens == 2 * n + 2) == (r == 0 and p == 0)
    assert max(hydrogen_values) == 2 * n + 2
    print(f"n={n}: connected patterns {connected}, "
          f"H counts found {sorted(hydrogen_values)}")


def mayer_orders(atoms):
    mol = gto.M(atom=atoms, basis="sto-3g", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol).run()
    assert mf.converged
    ps = mf.make_rdm1() @ mol.intor("int1e_ovlp")
    spans = mol.aoslice_by_atom()[:, 2:4]
    table = np.zeros((mol.natm, mol.natm))
    for a, (a0, a1) in enumerate(spans):
        for b, (b0, b1) in enumerate(spans):
            if a != b:
                table[a, b] = np.sum(ps[a0:a1, b0:b1] * ps[b0:b1, a0:a1].T)
    return table


def silyl_hydrogens(z_si, outward, turn):
    angle = np.radians(70.0)
    return [("H", (1.48 * np.sin(angle) * np.cos(turn + 2 * np.pi * k / 3),
                   1.48 * np.sin(angle) * np.sin(turn + 2 * np.pi * k / 3),
                   z_si + outward * 1.48 * np.cos(angle))) for k in range(3)]


disilane = ([("Si", (0, 0, 0)), ("Si", (0, 0, 2.35))]
            + silyl_hydrogens(0.0, -1, 0.0) + silyl_hydrogens(2.35, 1, np.pi))
silylsilylene = ([("Si", (0, 0, 0)), ("Si", (0, 0, 2.40))]
                 + silyl_hydrogens(0.0, -1, np.pi) + [("H", (1.52, 0, 2.40))])
half = np.radians(57.5)
disilene = [("Si", (0, 0, 0)), ("Si", (0, 0, 2.15))]
for z_si, outward in ((0.0, -1), (2.15, 1)):
    for side in (-1, 1):
        disilene.append(("H", (side * 1.48 * np.sin(half), 0,
                               z_si + outward * 1.48 * np.cos(half))))
ring_radius, half = 2.34 / np.sqrt(3), np.radians(56.0)
ring_angles = [2 * np.pi * k / 3 for k in range(3)]
cyclotrisilane = [("Si", (ring_radius * np.cos(t), ring_radius * np.sin(t), 0))
                  for t in ring_angles]
for t in ring_angles:
    reach = ring_radius + 1.48 * np.cos(half)
    for side in (-1, 1):
        cyclotrisilane.append(("H", (reach * np.cos(t), reach * np.sin(t),
                                     side * 1.48 * np.sin(half))))

print("Mayer bond orders, RHF/STO-3G, model geometries (dimensionless)")
cases = [("disilane Si2H6", disilane, (0, 0, 0)),
         ("cyclotrisilane Si3H6", cyclotrisilane, (1, 0, 0)),
         ("disilene Si2H4", disilene, (0, 1, 0)),
         ("silylsilylene Si2H4", silylsilylene, (0, 0, 2))]
for name, atoms, expected in cases:
    n = sum(symbol == "Si" for symbol, _ in atoms)
    table = mayer_orders(atoms)
    whole = np.rint(table).astype(int)
    deviation = np.max(np.abs(table - whole))
    assert deviation < 0.25                # orders are near, not at, integers
    links = [(a, b) for a in range(n) for b in range(a) if whole[a, b]]
    r = independent_count(simple_rings(n, links))
    p = sum(whole[a, b] - 1 for a, b in links)
    u = sum(4 - whole[a].sum() for a in range(n))
    assert (r, p, u) == expected
    assert len(atoms) - n == 2 * n + 2 - 2 * (r + p) - u
    print(f"{name}: Si-Si {table[0, 1]:.2f}, r={r}, p={p}, u={u}, "
          f"largest deviation from integer {deviation:.2f}")

off_axis, tilt = np.sqrt(1.67**2 - 1.105**2), np.radians(52.0)
bridged = [("Si", (-1.105, 0, 0)), ("Si", (1.105, 0, 0))]
bridged += [("H", (0, side * off_axis * np.sin(tilt), off_axis * np.cos(tilt)))
            for side in (-1, 1)]
bridge_table = mayer_orders(bridged)
assert np.all(np.abs(bridge_table[2:, :2] - 0.5) < 0.15)
print(f"bridged Si2H2: each Si-H {bridge_table[2, 0]:.2f}, "
      f"Si-Si {bridge_table[0, 1]:.2f}")

# Cage on diamond-lattice sites; H fills each tetrahedral direction without Si.
directions = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
heads = list(directions)
bridges = [tuple(sign * 2 * int(i == axis) for i in range(3))
           for axis in range(3) for sign in (-1, 1)]
sites = heads + bridges
n_cage, cage_h, cage_links = len(sites), 0, set()
for index, site in enumerate(sites):
    sign = 1 if site in heads else -1
    for d in directions:
        target = tuple(x + sign * y for x, y in zip(site, d))
        if target in sites:
            cage_links.add(tuple(sorted((index, sites.index(target)))))
        else:
            cage_h += 1
cage_links = sorted(cage_links)
cage_rings = simple_rings(n_cage, cage_links)
six_rings = [mask for mask in cage_rings if bin(mask).count("1") == 6]
r_cage = independent_count(cage_rings)
assert independent_count(six_rings) == r_cage < len(six_rings)
assert cage_h == 2 * n_cage + 2 - 2 * r_cage
print(f"cage: Si atoms {n_cage}, Si-Si bonds {len(cage_links)}, H {cage_h}")
print(f"cage: six-membered rings {len(six_rings)}, independent rings {r_cage}")
print(f"H per Si: cage {cage_h / n_cage:.2f}, "
      f"acyclic {(2 * n_cage + 2) / n_cage:.2f}")

silane_torr, cluster_share, temperature = 1.0, 0.10, 900.0
consumed = silane_torr * cluster_share
cluster_torr = consumed / n_cage


def vessel(hydrogens):
    """H2 pressure and total pressure rise from conservation of H atoms."""
    h2 = (4 * consumed - hydrogens * cluster_torr) / 2
    return h2, cluster_torr + h2 - consumed


h2_cage, rise_cage = vessel(cage_h)
h2_chain, rise_chain = vessel(2 * n_cage + 2)
assert abs(rise_chain) < 1e-12
assert abs(rise_cage - r_cage * cluster_torr) < 1e-12
print(f"vessel: silane {silane_torr:.2f} Torr, T {temperature:.0f} K, "
      f"share to clusters {100 * cluster_share:.0f} %")
print(f"silane consumed {consumed:.3f} Torr, clusters {cluster_torr:.3f} Torr")
print(f"cage: H2 {h2_cage:.3f} Torr, total pressure rise {rise_cage:.3f} Torr")
print(f"acyclic: H2 {h2_chain:.3f} Torr, "
      f"total pressure rise {abs(rise_chain):.3f} Torr")
film_gain = 2 - 1                          # two H2 replace one SiH4
film_share = cluster_torr / (film_gain * silane_torr)
print(f"film share of silane imitating one ring: {100 * film_share:.1f} %")

# Silylene sites in the cage, assuming the equilibrium constant of
# SiH4 -> SiH2 + H2 (atomic units inside).
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
mass_unit = const.atomic_mass / const.m_e


def molecule_data(atoms, symmetry, core):
    mol = gto.M(atom=atoms, basis="cc-pvtz", verbose=0)
    mf = scf.RHF(mol).run()
    coupled = cc.CCSD(mf, frozen=core).run()
    assert mf.converged and coupled.converged
    energy = coupled.e_tot
    small = gto.M(atom=atoms, basis="6-31g*", verbose=0)
    small_mf = scf.RHF(small).run()
    assert small_mf.converged
    force = hessian.RHF(small_mf).kernel()
    size = 3 * mol.natm
    force = force.transpose(0, 2, 1, 3).reshape(size, size)
    mass = mol.atom_mass_list(isotope_avg=True) * mass_unit
    root = np.sqrt(np.repeat(mass, 3))
    squares = np.linalg.eigvalsh(force / np.outer(root, root))
    squares = squares[(5 if mol.natm == 2 else 6):]
    assert np.all(squares > 0)
    xyz = mol.atom_coords()
    xyz = xyz - mass @ xyz / mass.sum()
    inertia = (np.eye(3) * np.sum(mass * np.sum(xyz**2, axis=1))
               - (xyz * mass[:, None]).T @ xyz)
    moments = np.linalg.eigvalsh(inertia)
    return energy, np.sqrt(squares), mass.sum(), moments, symmetry


def log_partition(data, kt):
    """Log of partition function per volume, from the electronic minimum."""
    _, freq, mass, moments, symmetry = data
    value = 1.5 * np.log(mass * kt / (2 * np.pi))
    if len(freq) == 1:
        value += np.log(2 * moments[-1] * kt / symmetry)
    else:
        value += (0.5 * np.log(np.pi) - np.log(symmetry)
                  + 0.5 * np.sum(np.log(2 * moments * kt)))
    return value - np.sum(freq / (2 * kt) + np.log1p(-np.exp(-freq / kt)))


edge = 1.480 / np.sqrt(3)
sih4 = [("Si", (0, 0, 0))] + [("H", tuple(edge * x for x in d))
                              for d in directions]
half = np.radians(92.0 / 2)
sih2 = [("Si", (0, 0, 0))] + [("H", (side * 1.516 * np.sin(half), 0,
                                     1.516 * np.cos(half)))
                              for side in (-1, 1)]
h2 = [("H", (0, 0, 0)), ("H", (0, 0, 0.742))]
silane = molecule_data(sih4, 12, 5)
silylene = molecule_data(sih2, 2, 5)
hydrogen = molecule_data(h2, 2, None)
reaction = silylene[0] + hydrogen[0] - silane[0]
zero_point = 0.5 * (silylene[1].sum() + hydrogen[1].sum() - silane[1].sum())
to_ev = hartree / const.e
print(f"SiH4 -> SiH2 + H2, CCSD/cc-pVTZ: electronic {reaction * to_ev:.2f} eV, "
      f"with zero point {(reaction + zero_point) * to_ev:.2f} eV")

# The classical H2 rotor is checked against the explicit sum over levels.
kt = const.k * temperature / hartree
level = np.arange(60)
level_sum = np.sum((2 * level + 1)
                   * np.exp(-level * (level + 1) / (2 * hydrogen[3][-1] * kt)))
assert abs(level_sum / (2 * hydrogen[3][-1] * kt) - 1) < 0.05

for kelvin in (temperature, 1100.0):
    kt = const.k * kelvin / hartree
    log_k = (log_partition(silylene, kt) + log_partition(hydrogen, kt)
             - log_partition(silane, kt) - reaction / kt)
    k_torr = kt * np.exp(log_k) * hartree / bohr**3 / const.torr
    ratio = k_torr / h2_cage
    if kelvin == temperature:
        assert ratio < 0.02                # few silylene sites at 900 K
    print(f"{kelvin:.0f} K: equilibrium constant {k_torr:.1e} Torr, "
          f"silylene-to-saturated cage ratio {ratio:.1e}")

print("done: every assertion held")
```

Running it gives:

```
Exhaustive count of bond patterns (labelled Si atoms)
n=1: connected patterns 1, H counts found [4]
n=2: connected patterns 3, H counts found [2, 4, 6]
n=3: connected patterns 29, H counts found [0, 2, 4, 6, 8]
n=4: connected patterns 452, H counts found [0, 2, 4, 6, 8, 10]
n=5: connected patterns 10760, H counts found [0, 2, 4, 6, 8, 10, 12]
Mayer bond orders, RHF/STO-3G, model geometries (dimensionless)
disilane Si2H6: Si-Si 0.91, r=0, p=0, u=0, largest deviation from integer 0.09
cyclotrisilane Si3H6: Si-Si 0.92, r=1, p=0, u=0, largest deviation from integer 0.08
disilene Si2H4: Si-Si 1.89, r=0, p=1, u=0, largest deviation from integer 0.11
silylsilylene Si2H4: Si-Si 0.94, r=0, p=0, u=2, largest deviation from integer 0.07
bridged Si2H2: each Si-H 0.47, Si-Si 1.34
cage: Si atoms 10, Si-Si bonds 12, H 16
cage: six-membered rings 4, independent rings 3
H per Si: cage 1.60, acyclic 2.20
vessel: silane 1.00 Torr, T 900 K, share to clusters 10 %
silane consumed 0.100 Torr, clusters 0.010 Torr
cage: H2 0.120 Torr, total pressure rise 0.030 Torr
acyclic: H2 0.090 Torr, total pressure rise 0.000 Torr
film share of silane imitating one ring: 1.0 %
SiH4 -> SiH2 + H2, CCSD/cc-pVTZ: electronic 2.56 eV, with zero point 2.27 eV
900 K: equilibrium constant 9.3e-04 Torr, silylene-to-saturated cage ratio 7.8e-03
1100 K: equilibrium constant 2.6e-01 Torr, silylene-to-saturated cage ratio 2.2e+00
done: every assertion held
```
